# Effective degeneracy of the lithium donor level in silicon with inverted valley-orbit order

## Question

A lithium donor in silicon is modelled as a shallow donor below six equivalent conduction-band valleys. Its 1s manifold is assumed to have inverted order: a fivefold orbital level lies lowest, and the totally symmetric singlet lies higher by $D>0$. Each orbital state has two spin states.

1. Show by two methods that the neutral and ionised donor densities obey

$$\frac{N_D^0}{N_D^+}=g_{\rm eff}(T)\,e^{(\mu-E_0)/kT},\qquad g_{\rm eff}(T)=2\left[5+e^{-D/kT}\right],$$

   and that $g_{\rm eff}$ rises from 10 to 12.

2. Evaluate $g_{\rm eff}$ for an assumed splitting $D$ of 2 meV, and find the electron density of a compensated sample.

3. State what each method assumes.

## Conventions and common premises

Electron energies increase upwards, $k$ is the Boltzmann constant, $\beta=1/kT$, and $\mu$ is the electron chemical potential. The energy $E_i$ of a bound state is the energy of the neutral donor in that state minus the energy of the ionised donor. $E_0$ is the lowest of these energies, and $E_c$ is the conduction-band edge.

A donor holds either no bound electron or one. The ionised donor has one internal state. The neutral donor has the twelve states of the 1s manifold and no others. Donors do not interact, and their energies do not depend on temperature. Neither a magnetic field nor a spin-orbit term splits the spin pairs.

In the basis of the six valley functions, the orbital Hamiltonian $H$ has the diagonal element $\varepsilon$ and the same real coupling $b$ between every two different valleys. The phases are chosen so that the sum of the six functions is the totally symmetric combination. The inverted order corresponds to $b>0$, as Route 1 shows.

## Route 1: trace over one donor in contact with a reservoir

**Step 1. Write the Hamiltonian with a projector.** Let $P$ be the six-by-six matrix whose elements all equal $1/6$. An element of $P^2$ is a sum of six terms $1/36$, which is $1/6$. Hence $P^2=P$, and $\operatorname{Tr}P=1$. The Hamiltonian is

$$H=(\varepsilon-b)\,\mathbf 1+6b\,P .$$

The projector has the eigenvalue 1 once and the eigenvalue 0 five times. For $b>0$ the lowest level is therefore $E_0=\varepsilon-b$, with five orbital states, and the singlet lies above it by $D=6b$. Thus

$$H-E_0\mathbf 1=D\,P .$$

**Step 2. Take the thermal trace.** Every positive power of $P$ equals $P$, so the power series of the exponential gives

$$e^{-\beta DP}=\mathbf 1+\left(e^{-\beta D}-1\right)P .$$

The trace of the unit matrix is 6 and that of $P$ is 1. Therefore

$$\operatorname{Tr}e^{-\beta(H-E_0)}=6+e^{-\beta D}-1=5+e^{-\beta D}.$$

**Step 3. Form the grand sum.** The donor exchanges energy and electrons with a reservoir at $T$ and $\mu$. The empty donor has weight 1. A donor with one electron in state $i$ has weight $e^{-\beta(E_i-\mu)}$. With a factor 2 for spin,

$$\mathcal Z=1+2\,e^{\beta\mu}\operatorname{Tr}e^{-\beta H}
=1+2\left[5+e^{-\beta D}\right]e^{\beta(\mu-E_0)} .$$

**Step 4. Read off the ratio.** The first term of $\mathcal Z$ is the weight of the ionised donor, and the second is the total weight of the neutral donor. For non-interacting donors the ratio of densities equals the ratio of these weights:

$$\frac{N_D^0}{N_D^+}=2\left[5+e^{-D/kT}\right]e^{(\mu-E_0)/kT}.$$

This is the required result. The mean number of bound electrons per donor follows from the same sum:

$$\frac{N_D^0}{N_D}=kT\,\frac{\partial\ln\mathcal Z}{\partial\mu}
=\frac{1}{1+g_{\rm eff}^{-1}e^{(E_0-\mu)/kT}} .$$

## Route 2: counting arrangements in a closed crystal

This route uses neither a grand sum nor a prescribed chemical potential. It minimises the free energy of a crystal with a fixed number of electrons.

**Step 1. Find the levels from their vectors.** Let $c_j$ be the six valley amplitudes. Row $j$ of $H$ gives

$$(Hc)_j=\varepsilon c_j+b\Big(\sum_k c_k-c_j\Big).$$

If all amplitudes are equal, the sum is $6c_j$ and the energy is $\varepsilon+5b$. If the amplitudes add up to zero, the energy is $\varepsilon-b$. The condition of zero sum leaves a space of five dimensions. With spin there are ten states at $E_0=\varepsilon-b$ and two states at $E_0+D$, where $D=6b$.

**Step 2. Count the arrangements of the donors.** Let unit volume contain $N_D$ donors, of which $n_+$ are ionised and $n_i$ are neutral in state $i$, with $i=1,\dots,12$. The donor sites are distinguishable, so the number of arrangements is

$$W=\frac{N_D!}{n_+!\,\prod_i n_i!}.$$

For large numbers, Stirling's formula $\ln N!\simeq N\ln N-N$ and the condition $n_++\sum_i n_i=N_D$ give

$$\ln W=-n_+\ln\frac{n_+}{N_D}-\sum_i n_i\ln\frac{n_i}{N_D}.$$

The donor part of the free energy density is $\sum_i n_iE_i-kT\ln W$.

**Step 3. Add the band electrons.** The conduction electrons form a classical ideal gas of density $n$. For a parabolic band with density-of-states mass $m$, in which all valleys are included, the density of states at energy $E$ above the edge is $4\pi(2m)^{3/2}\sqrt E/h^3$. Its Boltzmann integral is

$$N_c=\int_0^\infty\frac{4\pi(2m)^{3/2}}{h^3}\sqrt E\,e^{-E/kT}\,dE
=2\left(\frac{2\pi mkT}{h^2}\right)^{3/2}.$$

The one-electron sum per unit volume is $N_ce^{-\beta E_c}$. Dividing the product of $n$ such sums by $n!$ and using Stirling's formula gives the free energy density

$$f_{\rm band}=nE_c+kT\,n\left[\ln\frac{n}{N_c}-1\right].$$

**Step 4. Minimise the total.** The sum of both parts is

$$f=f_{\rm band}+\sum_i n_iE_i+kT\left[n_+\ln\frac{n_+}{N_D}+\sum_i n_i\ln\frac{n_i}{N_D}\right].$$

Acceptors of density $N_A$ are all filled, and holes are left out of the model. Neutrality then requires $n_+=n+N_A$. Capture of a small density $\delta$ of electrons into state $i$ changes $n_i$ by $+\delta$ and both $n$ and $n_+$ by $-\delta$. Hence

$$\frac{\delta f}{\delta}=E_i-E_c-kT\ln\frac{n}{N_c}+kT\ln\frac{n_i}{n_+}.$$

The constants $+kT$ and $-kT$ from the two donor logarithms have cancelled. Setting the derivative to zero gives

$$\frac{n_i}{n_+}=\frac{n}{N_c}\,e^{(E_c-E_i)/kT}.$$

The constraints are linear, and every term $x\ln x$ in $f$ is strictly convex. The stationary point is therefore the minimum.

**Step 5. Sum over the twelve states.** Ten of them have $E_i=E_0$ and two have $E_i=E_0+D$, so that

$$\frac{N_D^0}{N_D^+}=\frac{\sum_i n_i}{n_+}
=\frac{n}{N_c}\,e^{(E_c-E_0)/kT}\left[10+2e^{-D/kT}\right].$$

The chemical potential of the gas is

$$\mu=\frac{\partial f_{\rm band}}{\partial n}=E_c+kT\ln\frac{n}{N_c}.$$

Thus $n/N_c=e^{(\mu-E_c)/kT}$. Substitution removes $E_c$ and gives the result of Route 1, with $g_{\rm eff}=10+2e^{-D/kT}$.

## Limits, monotonic rise and choice of reference

For $T\to0$ the exponential vanishes and $g_{\rm eff}\to10$. For $kT\gg D$ it tends to 1 and $g_{\rm eff}\to12$, the full number of states in the model. Between these limits

$$\frac{dg_{\rm eff}}{dT}=\frac{2D}{kT^2}\,e^{-D/kT}>0,$$

so the rise is monotonic. The midpoint $g_{\rm eff}=11$ requires $e^{-D/kT}=1/2$, or $T=D/(k\ln2)$.

The value of $g_{\rm eff}$ belongs to the reference energy $E_0$. If the singlet energy $E_A=E_0+D$ is used as reference instead, the prefactor becomes $2[1+5e^{D/kT}]$, which diverges for $T\to0$. The occupation is unchanged, because

$$2\left[1+5e^{D/kT}\right]e^{-E_A/kT}=2\left[5+e^{-D/kT}\right]e^{-E_0/kT}.$$

At given $\mu$, a ratio $N_D^0/N_D^+$ that combines the prefactor of one reference with the energy of the other is wrong by a factor $e^{\pm D/kT}$.

## Role of the equal couplings

Let the coupling between opposite valleys be $a$, while the coupling between all other pairs remains $b$. The manifold then has three levels:

| Level | Energy | Orbital states |
|---|---|---|
| $A_1$ | $\varepsilon+a+4b$ | 1 |
| $E$ | $\varepsilon+a-2b$ | 2 |
| $T_2$ | $\varepsilon-a$ | 3 |

The $T_2$ states are the odd combinations of opposite valleys. The $E$ states are even combinations whose amplitudes add up to zero. With these levels in place of the two-level spectrum, the statistical steps of both routes give the general sum

$$g_{\rm eff}=\sum_i g_i\,e^{-(E_i-E_0)/kT},$$

where $i$ now numbers the levels and $g_i$ includes spin. The levels $E$ and $T_2$ coincide when $a=b$, which restores the fivefold level. If they are split and $A_1$ stays highest, the limit for $T\to0$ is 4 with $E$ lowest and 6 with $T_2$ lowest. The lower limit of 10 thus rests on the premise $a=b$.

If $A_1$ is lowest, the same sum reads

$$g_{\rm eff}=2\left[1+3e^{-\Delta_{T_2}/kT}+2e^{-\Delta_E/kT}\right],$$

with both splittings measured upwards from $A_1$. It runs from 2 to 12.

## Numerical answer for the degeneracy

The share of neutral donors that are in the singlet is

$$t=\frac{2e^{-D/kT}}{g_{\rm eff}}=\frac{e^{-D/kT}}{5+e^{-D/kT}}<\frac16 .$$

For the assumed splitting, the model gives the following values.

| $T$ (K) | $g_{\rm eff}$ | $t$ (percent) |
|---|---|---|
| 5 | 10.02 | 0.19 |
| 10 | 10.20 | 1.93 |
| 20 | 10.63 | 5.90 |
| 50 | 11.26 | 11.17 |
| 100 | 11.59 | 13.69 |
| 300 | 11.85 | 15.62 |

The midpoint $g_{\rm eff}=11$ lies at 33.5 K.

## Numerical answer for a compensated sample

Let $E_b=E_c-E_0$ be the binding energy of the fivefold level. Step 5 of Route 2, together with $N_D^+=n+N_A$ and $N_D^0=N_D-N_A-n$, gives

$$\frac{n(n+N_A)}{N_D-N_A-n}=K,\qquad K=\frac{N_c}{g_{\rm eff}}\,e^{-E_b/kT}.$$

This is a quadratic equation with the positive root

$$n=-\frac{N_A+K}{2}+\sqrt{\left(\frac{N_A+K}{2}\right)^2+K(N_D-N_A)} .$$

The sample has $N_D$ = 10¹⁵ cm⁻³ and $N_A$ = 10¹⁴ cm⁻³ at 30 K. The model uses an assumed binding energy $E_b$ of 30 meV and an assumed density-of-states mass $m$ of 1 free-electron mass. The intermediate values are:

- $N_c$ = 7.94 × 10¹⁷ cm⁻³
- $g_{\rm eff}$ = 10.92
- $K$ = 6.63 × 10¹¹ cm⁻³

The electron density is $n$ = 5.61 × 10¹² cm⁻³. The ratio $n/N_c$ is 7.07 × 10⁻⁶, in accordance with the premise of a classical gas. The chemical potential lies 30.7 meV below the band edge.

On the interval $0<n<N_D-N_A$ the left side of the equation for $K$ increases with $n$. A larger degeneracy lowers $K$ and therefore lowers $n$. The two limiting degeneracies bracket the answer:

| Degeneracy used | $n$ (cm⁻³) |
|---|---|
| 10 | 6.10 × 10¹² |
| $g_{\rm eff}(T)$ | 5.61 × 10¹² |
| 12 | 5.14 × 10¹² |

If the spin factor 2 alone replaces $g_{\rm eff}$ at the same $E_b$, the result is 2.53 × 10¹³ cm⁻³, which is too large by a factor of 4.50.

The temperature dependence of $g_{\rm eff}$ also enters the slope of $\ln(K/N_c)$ against $\beta$:

$$-\frac{d}{d\beta}\ln\frac{K}{N_c}=E_b+\frac{d\ln g_{\rm eff}}{d\beta}=E_b-tD .$$

This is the mean binding energy of the neutral donors, since a fraction $t$ of them is bound less strongly by $D$. At 30 K it equals 29.83 meV. Because $t<1/6$, the slope differs from $E_b$ by less than $D/6$.

## What each route assumes

**Both routes** assume thermal equilibrium, non-interacting donors, at most one bound electron per donor, a single state of the ionised donor, and twelve bound states with fixed energies. The closed form with the limits 10 and 12 also needs equal valley couplings with $b>0$.

**Route 1** assumes a reservoir that fixes $T$ and $\mu$. It makes no assumption about the shape of the conduction band, about the statistics of the band electrons, or about compensation. It needs no large number of donors to obtain the occupation probability of one donor.

**Route 2** assumes a closed crystal with a fixed number of electrons, and donor and electron numbers large enough for Stirling's formula. It takes the band electrons as a classical ideal gas, which requires $n\ll N_c$. It takes the acceptors as filled and leaves out holes. The parabolic band fixes the formula for $N_c$, but $N_c$ cancels from the occupation ratio once $\mu$ is introduced.

The calculated electron density rests on the premises of Route 2 and on the assumed values of $D$, $E_b$ and $m$.